# The hydrogenic spin-orbit constant and the sodium 3p doublet: verification in Python

```python
"""
Result under test: for one electron in the potential -Z/r (atomic units),
    zeta = alpha^2 Z^4 / (2 n^3 l (l+1/2) (l+1)) hartree,   H_so = zeta L.S,
and the doublet splitting is (l+1/2) zeta. For n=3, l=1, Z=11 it is far larger
than the sodium 3p splitting of 17.2 cm^-1, because the core screens the nucleus.
Symbols: Z nuclear charge, n and l quantum numbers, alpha fine-structure constant,
u(r) = r R(r) normalized radial function, N(r) core electrons inside radius r.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gamma
from pyscf import gto, scf

ALPHA = const.fine_structure
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] * 1e10
EV_PER_CM = const.h * const.c * 100.0 / const.e


def zeta_formula(Z, n, l):
    return ALPHA**2 * Z**4 / (2 * n**3 * l * (l + 0.5) * (l + 1))


# Hydrogenic moments by quadrature of the radial functions.
def hydrogen_moment(Z, n, l, power):
    def density(r):
        x = 2 * Z * r / n
        u = x**(l + 1) * np.exp(-x / 2) * eval_genlaguerre(n - l - 1, 2*l + 1, x)
        return u * u
    end = 60.0 * n / Z
    options = dict(epsabs=1e-12, epsrel=1e-10, limit=300)
    norm = quad(density, 0, end, **options)[0]
    return quad(lambda r: density(r) * r**power, 0, end, **options)[0] / norm


for Z, n, l in [(1, 2, 1), (2, 3, 1), (3, 3, 2), (1, 4, 3), (11, 3, 1)]:
    inv2 = hydrogen_moment(Z, n, l, -2)
    inv3 = hydrogen_moment(Z, n, l, -3)
    assert abs(inv2 * n**3 * (l + 0.5) / Z**2 - 1) < 1e-7
    assert abs(l * (l + 1) * inv3 / (Z * inv2) - 1) < 1e-7
    assert abs(0.5 * ALPHA**2 * Z * inv3 / zeta_formula(Z, n, l) - 1) < 1e-7


# Eigenvalues of L.S from explicit angular-momentum matrices.
def angular_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m))


for l in (1, 2, 3):
    coupling = sum(np.kron(a, b) for a, b in
                   zip(angular_matrices(l), angular_matrices(0.5)))
    expected = [-(l + 1) / 2] * (2 * l) + [l / 2] * (2 * l + 2)
    assert np.allclose(np.linalg.eigvalsh(coupling), expected, atol=1e-12)


# Radial Dirac Hamiltonian diagonalized in functions r^(g+k) exp(-decay r).
# High precision is needed because the rest energy dwarfs the splitting.
mp.mp.dps = 40


def dirac_energy(Z, n, kappa, size=8):
    c = 1 / mp.mpf(ALPHA)
    g = mp.sqrt(kappa**2 - (Z / c)**2)
    decay = mp.mpf(Z) / n

    def integral(power):
        return mp.gamma(power + 1) / (2 * decay)**(power + 1)

    H = mp.zeros(2 * size)
    S = mp.zeros(2 * size)
    for i in range(size):
        for j in range(size):
            s = 2 * g + i + j
            overlap, inverse_r = integral(s), integral(s - 1)
            S[i, j] = S[size + i, size + j] = overlap
            H[i, j] = -Z * inverse_r
            H[size + i, size + j] = -Z * inverse_r - 2 * c**2 * overlap
            mixed = c * ((kappa - g - j) * inverse_r + decay * overlap)
            H[i, size + j] = H[size + j, i] = mixed
    inverse_factor = mp.inverse(mp.cholesky(S))
    M = inverse_factor * H * inverse_factor.T
    values = mp.eigsy((M + M.T) / 2, eigvals_only=True)
    target = -mp.mpf(Z)**2 / (2 * n**2)
    return min(list(values), key=lambda e: abs(e - target))


def dirac_splitting(Z, n, l):
    return float(dirac_energy(Z, n, -(l + 1)) - dirac_energy(Z, n, l))


# Tolerances allow for the omitted relative corrections of order (Z alpha)^2.
for n, l in [(2, 1), (3, 1), (3, 2)]:
    ratio = dirac_splitting(1, n, l) / ((l + 0.5) * zeta_formula(1, n, l))
    assert abs(ratio - 1) < 2e-4
Z_NA = 11
zeta_na = zeta_formula(Z_NA, 3, 1)
split_na = 1.5 * zeta_na
dirac_na = dirac_splitting(Z_NA, 3, 1)
assert abs(dirac_na / split_na - 1) < 0.02


# Sodium 3p orbital with the Hartree-Fock core of Na+, and with no core at all.
log_r = np.linspace(np.log(1e-5), np.log(100.0), 6000)
r = np.exp(log_r)
step = log_r[1] - log_r[0]


def radial_integral(f):
    return np.sum(f * r) * step


def orbital_data(hamiltonian, overlap, exponents, core_inside):
    energies, vectors = eigh(hamiltonian, overlap)
    norms = np.sqrt(2 * (2 * exponents)**2.5 / gamma(2.5))
    primitives = norms * r[:, None]**2 * np.exp(-np.outer(r**2, exponents))
    density = (primitives @ vectors[:, 1])**2
    assert abs(radial_integral(density) - 1) < 1e-5
    inv3 = radial_integral(density / r**3)
    integrand = density * (Z_NA - core_inside) / r**3
    total = radial_integral(integrand)
    running = cumulative_trapezoid(integrand * r, dx=step, initial=0) / total
    half_radius = np.interp(0.5, running, r)
    probability = cumulative_trapezoid(density * r, dx=step, initial=0)
    return dict(energy=energies[1], inv3=inv3, mean_r=radial_integral(density * r),
                charge=total / inv3, zeta=0.5 * ALPHA**2 * total,
                half_radius=half_radius,
                inside=np.interp(half_radius, r, probability))


def sodium_3p(count_s, count_p):
    basis = [[0, [float(a), 1.0]] for a in np.geomspace(2e5, 0.03, count_s)]
    basis += [[1, [float(a), 1.0]] for a in np.geomspace(3e3, 0.01, count_p)]
    mol = gto.M(atom="Na 0 0 0", charge=1, spin=0, basis={"Na": basis}, verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.init_guess = "1e"
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    kinetic = np.einsum("ij,ji->", mol.intor("int1e_kin"), dm)
    assert abs(mf.e_tot / kinetic + 1) < 1e-4      # virial theorem
    points = np.column_stack([0 * r, 0 * r, r])
    ao = mol.eval_gto("GTOval_sph", points)
    core_density = np.sum((ao @ dm) * ao, axis=1)
    core_inside = cumulative_trapezoid(4 * np.pi * r**3 * core_density,
                                       dx=step, initial=0)
    assert abs(core_inside[-1] - 10) < 1e-3
    pz = [i for i, name in enumerate(mol.ao_labels())
          if name.split()[-1].endswith("pz")]
    exponents = np.array([mol.bas_exp(b)[0] for b in range(mol.nbas)
                          if mol.bas_angular(b) == 1])
    block = np.ix_(pz, pz)
    S = mf.get_ovlp()[block]
    screened = orbital_data(mf.get_fock(dm=dm)[block], S, exponents, core_inside)
    bare = orbital_data(mf.get_hcore()[block], S, exponents, 0 * r)
    return screened, bare


small_basis, _ = sodium_3p(18, 15)
screened, bare = sodium_3p(20, 17)
# Two per cent allows for the finite Gaussian basis near the nucleus.
assert abs(small_basis["zeta"] / screened["zeta"] - 1) < 0.02
assert abs(bare["zeta"] / zeta_na - 1) < 0.02

given_cm = 17.2
given_ev = given_cm * EV_PER_CM
split_ev = split_na * HARTREE_EV
screened_ev = 1.5 * screened["zeta"] * HARTREE_EV
split_z1_ev = 1.5 * zeta_formula(1, 3, 1) * HARTREE_EV
z_fit = Z_NA * (given_ev / split_ev)**0.25
inv3_hyd = hydrogen_moment(Z_NA, 3, 1, -3)
mean_r_hyd = hydrogen_moment(Z_NA, 3, 1, 1)
density_factor = inv3_hyd / screened["inv3"]
charge_factor = Z_NA / screened["charge"]

assert split_ev / given_ev > 50
assert split_z1_ev < given_ev / 50
assert abs(1.5 * zeta_formula(z_fit, 3, 1) * HARTREE_EV / given_ev - 1) < 1e-10
assert 0.5 < screened_ev / given_ev < 1.5
assert density_factor > 20 * charge_factor
assert screened["half_radius"] < 1.0 < 3.0 < screened["mean_r"]

print(f"fine-structure constant alpha: {ALPHA:.8f} (no unit)")
print(f"hartree: {HARTREE_EV:.6f} eV")
print(f"bohr: {BOHR_A:.6f} angstrom")
print(f"1 cm^-1: {EV_PER_CM:.6e} eV")
print("--- hydrogenic formula, n=3, l=1 ---")
print(f"<r^-3>, Z=11: {inv3_hyd / BOHR_A**3:.2f} angstrom^-3")
print(f"mean radius, Z=11: {mean_r_hyd * BOHR_A:.4f} angstrom")
print(f"zeta, Z=11: {zeta_na * HARTREE_EV:.5f} eV")
print(f"splitting 3 zeta/2, Z=11: {split_ev:.5f} eV")
print(f"same splitting converted: {split_ev / EV_PER_CM:.1f} cm^-1")
print(f"Dirac splitting, Z=11: {dirac_na * HARTREE_EV:.5f} eV")
print(f"Dirac / first-order splitting, Z=11: {dirac_na / split_na:.5f}")
print(f"splitting, Z=1: {split_z1_ev:.4e} eV")
print("--- comparison with sodium 3p ---")
print(f"given splitting: {given_cm:.1f} cm^-1")
print(f"given splitting converted: {given_ev:.6f} eV")
print(f"overestimate with Z=11: factor {split_ev / given_ev:.1f}")
print(f"underestimate with Z=1: factor {given_ev / split_z1_ev:.0f}")
print(f"fitted charge Z_fit: {z_fit:.3f} (units of e)")
print("--- 3p in Hartree-Fock field of frozen Na+ core ---")
print(f"3p orbital energy: {screened['energy'] * HARTREE_EV:.3f} eV")
print(f"mean radius: {screened['mean_r'] * BOHR_A:.3f} angstrom")
print(f"<r^-3>: {screened['inv3'] / BOHR_A**3:.3f} angstrom^-3")
print(f"mean field charge, weight r^-3: {screened['charge']:.3f} (units of e)")
print(f"half of spin-orbit integral inside: "
      f"{screened['half_radius'] * BOHR_A:.4f} angstrom")
print(f"3p probability inside that radius: {100 * screened['inside']:.3f} percent")
print(f"screened splitting: {screened_ev:.6f} eV")
print(f"same splitting converted: {screened_ev / EV_PER_CM:.1f} cm^-1")
print(f"screened / given splitting: {screened_ev / given_ev:.3f}")
print(f"hydrogenic / screened splitting: {split_ev / screened_ev:.1f}")
print(f"  factor from <r^-3>: {density_factor:.1f}")
print(f"  factor from field charge: {charge_factor:.3f}")
print(f"core removed, same basis: splitting "
      f"{1.5 * bare['zeta'] * HARTREE_EV:.5f} eV")
print("PASS")
```

It prints:

```
fine-structure constant alpha: 0.00729735 (no unit)
hartree: 27.211386 eV
bohr: 0.529177 angstrom
1 cm^-1: 1.239842e-04 eV
--- hydrogenic formula, n=3, l=1 ---
<r^-3>, Z=11: 110.89 angstrom^-3
mean radius, Z=11: 0.6013 angstrom
zeta, Z=11: 0.13096 eV
splitting 3 zeta/2, Z=11: 0.19644 eV
same splitting converted: 1584.4 cm^-1
Dirac splitting, Z=11: 0.19726 eV
Dirac / first-order splitting, Z=11: 1.00418
splitting, Z=1: 1.3417e-05 eV
--- comparison with sodium 3p ---
given splitting: 17.2 cm^-1
given splitting converted: 0.002133 eV
overestimate with Z=11: factor 92.1
underestimate with Z=1: factor 159
fitted charge Z_fit: 3.551 (units of e)
--- 3p in Hartree-Fock field of frozen Na+ core ---
3p orbital energy: -2.978 eV
mean radius: 3.171 angstrom
<r^-3>: 1.129 angstrom^-3
mean field charge, weight r^-3: 8.611 (units of e)
half of spin-orbit integral inside: 0.0878 angstrom
3p probability inside that radius: 0.009 percent
screened splitting: 0.001566 eV
same splitting converted: 12.6 cm^-1
screened / given splitting: 0.734
hydrogenic / screened splitting: 125.5
  factor from <r^-3>: 98.2
  factor from field charge: 1.277
core removed, same basis: splitting 0.19643 eV
PASS
```
